# Maximum-likelihood Weibull slope and voltage exponent from step-stress breakdown data

## Definitions and conventions

A test device of area $A_t$ is held for a dwell $\Delta$ at each of the rising voltages $V_0,V_1,\dots,V_{K-1}$. It breaks down at a recorded time, or survives the whole staircase and is then right-censored. Times are in seconds and voltages in volts. The reference voltage $V_r$ is an arbitrary constant, and $v_k=V_k/V_r$.

Three assumptions define the model.

1. At constant voltage $V$ the survival probability is $S(t)=\exp[-(t/\eta_V)^\beta]$. The slope $\beta$ is common to all voltages, and $\eta_V=\eta\,(V/V_r)^{-n}$. Thus $\eta$ is the time at which 63.2 % have failed at $V_r$, and $n>0$ is the voltage exponent.
2. When the voltage changes, a device keeps the survival probability it has reached. This is the cumulative-exposure rule: the past acts through that one number.
3. Devices are independent, and the staircase is fixed before the test.

The unknowns are $\beta$, $n$ and $\eta$. Sums written $\sum_f$ run over the $r$ failed devices; plain sums run over all devices, survivors included.

## Equivalent age

Let $s_k$ be the age at which a device held at $V_k$ from the start would have the survival already reached when step $k$ begins. With $\eta_k=\eta v_k^{-n}$, assumption 2 reads

$$\exp\!\left[-\left(\frac{s_k}{\eta_k}\right)^{\beta}\right]=\exp\!\left[-\left(\frac{s_{k-1}+\Delta}{\eta_{k-1}}\right)^{\beta}\right],\qquad s_0=0 .$$

Because $\beta$ is the same on both sides, the bases must be equal: $s_k/\eta_k=(s_{k-1}+\Delta)/\eta_{k-1}$. Multiplying by $\eta$ gives

$$s_kv_k^n=s_{k-1}v_{k-1}^n+\Delta\,v_{k-1}^n .$$

Repeated substitution down to $s_0=0$ gives $s_kv_k^n=\Delta\sum_{j<k}v_j^n$. A device that has spent a further time $\tau$ in step $k$ has the equivalent age at $V_r$

$$x=(s_k+\tau)v_k^n=\Delta\sum_{j<k}v_j^n+\tau v_k^n ,\qquad S=e^{-(x/\eta)^\beta}. \tag{1}$$

If $\beta$ depended on voltage, the bases could not be equated and the ages would not add in this way.

## The likelihood belongs to clock time

The age $x$ depends on the unknown $n$, so it is not an observation. The observation is the clock time $t$. Within step $k$, (1) gives $dx/dt=v_k^n$, and the density of the failure time is

$$f(t)=-\frac{dS}{dx}\frac{dx}{dt}=\frac{\beta}{\eta}\left(\frac{x}{\eta}\right)^{\beta-1}e^{-(x/\eta)^\beta}\,v_k^n . \tag{2}$$

A survivor contributes $S$. With $v$ denoting the voltage ratio in the failing step, the log-likelihood is

$$\ell=r\ln\beta-r\beta\ln\eta+(\beta-1)\sum_f\ln x+n\sum_f\ln v-\eta^{-\beta}\sum x^\beta . \tag{3}$$

The term $n\sum_f\ln v$ removes the dependence on the reference. If $V_r$ is replaced by $V_r'$, every $x$ and $\eta$ is multiplied by $c=(V_r/V_r')^n$, and so is $v^n$. The ratio $x/\eta$ is unchanged, and so is $v^n/\eta$; hence $f$ is unchanged.

Without that term the objective is $\ell-n\sum_f\ln v$. A reference above all stress voltages makes $\ln v<0$ and rewards large $n$; a reference below them rewards small $n$. In the example below, a search over $5\le n\le150$ then ends at the upper limit for $V_r=3.5$ V and at the lower limit for $V_r=2.5$ V. Neither result is an estimate.

A constant voltage is a useful limit. There $x=tv^n$, and (2) becomes $(\beta/\eta_V)(t/\eta_V)^{\beta-1}e^{-(t/\eta_V)^\beta}$, the ordinary Weibull density. Since $n$ enters through $\eta_V$ alone, one constant voltage cannot determine it.

## Reduction to nested searches

Put $q=\eta^\beta$ and $Q=\sum x^\beta$. The part of (3) containing $q$ is $-r\ln q-Q/q$. Its derivative $-r/q+Q/q^2$ changes from positive to negative at

$$\hat\eta^{\,\beta}=Q/r . \tag{4}$$

Inserting this makes the last term of (3) equal to $-r$:

$$\ell_p(\beta,n)=r\ln\beta+(\beta-1)\sum_f\ln x+n\sum_f\ln v-r\ln\frac{Q}{r}-r . \tag{5}$$

At fixed $n$, differentiation with respect to $\beta$ gives

$$g(\beta)=\frac r\beta+\sum_f\ln x-r\,\frac{\sum x^\beta\ln x}{\sum x^\beta}=0 . \tag{6}$$

The last fraction is a mean of $\ln x$ with weights $x^\beta/Q$. Its derivative is the weighted mean of $(\ln x)^2$ minus the square of the weighted mean, which is the weighted variance. Therefore $g'=-r/\beta^2-r\,\mathrm{Var}_w(\ln x)<0$. As $\beta\to0$, $g\to+\infty$. As $\beta\to\infty$, the weighted mean tends to $\ln x_{\max}$ and $g\to\sum_f(\ln x-\ln x_{\max})$. This is negative unless every failure sits at the largest age. Apart from that case, (6) has one root, and bracketing finds it.

What remains is a one-dimensional maximisation over $n$. No proof of a single maximum is given here, so a coarse scan should precede the refinement.

```
input: for each device: dwell D, step k, time in step tau, failed?
function PROFILE(n):
    w[j] = exp(n * ln(V[j]/Vr));  C[k] = sum of w[j] for j < k
    for each device: x = D*C[k] + tau*w[k];  y = ln x
    m = max y;  replace y by y - m
    beta = root of r/beta + sum_f y
                  - r*sum(y*exp(beta*y))/sum(exp(beta*y))
    ln_eta = m + ln(sum(exp(beta*y))/r)/beta
    return profile likelihood (5), beta, ln_eta
scan PROFILE over a wide range of n
refine around the highest scanned value
form J at the maximum; covariance = inverse(J)
project the life and propagate its error
```

## Cost and numerical stability

The prefix sums $C_k$ serve all devices on the same voltage ladder, so the ages of $N$ devices cost $O(N+K)$ operations per trial $n$. Each trial $\beta$ costs $O(N)$. With $M_n$ trial exponents and $M_\beta$ root-finding steps for each, the total is $O[M_n(K+M_\beta N)]$.

Subtracting $m=\max\ln x$ leaves (6) unchanged, because both its second and third terms shift by $rm$. It keeps every exponential at or below one. A reference voltage inside the stress range keeps $v^n$ moderate. If histories are so long or exponents so large that $v^n$ overflows, the sum in (1) should also be formed from logarithms with its largest term taken out.

## Standard errors

Write $\lambda=\ln\eta$, $u=\ln x-\lambda$ and $h=e^{\beta u}=(x/\eta)^\beta$. Define $a=\partial_n\ln x=x'/x$ and $b=\partial_na=x''/x-a^2$, where primes are derivatives with respect to $n$. From (1), these follow by replacing $v_j^n$ with $v_j^n\ln v_j$ and $v_j^n(\ln v_j)^2$.

The needed derivatives are $\partial_\lambda h=-\beta h$, $\partial_\beta h=uh$ and $\partial_nh=\beta ah$. A failure contributes $\ln\beta+\beta u-\ln x+n\ln v-h$ and a survivor $-h$, so

$$\ell_\lambda=-r\beta+\beta\sum h,\qquad \ell_\beta=\frac r\beta+\sum_fu-\sum uh,$$
$$\ell_n=\sum_f[(\beta-1)a+\ln v]-\beta\sum ah .$$

Differentiating once more and changing the sign gives the observed information $J$:

$$J_{\lambda\lambda}=\beta^2\sum h,\qquad J_{\lambda\beta}=r-\sum h-\beta\sum uh,$$
$$J_{\lambda n}=-\beta^2\sum ah,\qquad J_{\beta\beta}=\frac r{\beta^2}+\sum u^2h,$$
$$J_{\beta n}=-\sum_fa+\sum a(1+\beta u)h,$$
$$J_{nn}=-(\beta-1)\sum_fb+\beta\sum(b+\beta a^2)h .$$

For large samples the covariance of $(\hat\lambda,\hat\beta,\hat n)$ is approximately $J^{-1}$. A nearly singular $J$ signals a design that does not separate the parameters.

## Why two dwell times are needed

A linear ramp from zero, $V=Rt$, is the smooth limit of a staircase. Its equivalent age is

$$x=\int_0^t\left(\frac{Rt'}{V_r}\right)^ndt'=\frac{V^{n+1}}{(n+1)RV_r^n}. \tag{7}$$

Let $V_{63}$ be the voltage at which $x=\eta$. Then $x/\eta=(V/V_{63})^{n+1}$, and

$$S=\exp\!\left[-\left(\frac V{V_{63}}\right)^{\beta(n+1)}\right],\qquad V_{63}^{\,n+1}=(n+1)\eta RV_r^n .$$

One ramp rate therefore determines $V_{63}$ and the product $\beta(n+1)$: two numbers for three unknowns. For example, at $R=0.05$ V/s and $V_r=3.0$ V, the set $\beta=1.3$, $n=44$, $\eta=100$ s has the same failure distribution as $\beta=0.65$, $n=89$, $\eta=3750$ s. Both have $\beta(n+1)=58.5$ and $V_{63}=3.302$ V.

A second rate breaks the tie. Dividing the expressions for $V_{63}^{\,n+1}$ at the two rates cancels $\eta$ and gives

$$n+1=\frac{\ln(R_1/R_2)}{\ln(V_{63,1}/V_{63,2})}. \tag{8}$$

At 0.0005 V/s the first set has $V_{63}=2.981$ V. Equation (8) gives $\ln100/\ln(3.3021/2.9809)=45.0$, hence $n=44.0$. At this rate the failure probabilities of the two sets differ by up to 0.81 at the voltages compared.

A staircase with finite steps is not fully degenerate, because the failure rate jumps at each voltage change by a factor that depends on $n$. That information is weak here. For 120 devices on the example's voltage ladder, the predicted standard error of $n$ is about 20 with a single dwell of 10 s and 1.49 with half the devices at 1 s and half at 100 s. The single-dwell value printed below, 21.7, is only a rough estimate: it comes from inverting a nearly singular information matrix estimated from one random sample, and other samples of 20 000 devices can give values well below 20 or above 30.

## Projection to use conditions

Let the product have area $A_u$ and allowed failed fraction $p$ at voltage $V_u$. If breakdown sites are independent and uniformly distributed, its survival is that of $A_u/A_t$ test areas in series:

$$1-p=\exp\!\left[-\frac{A_u}{A_t}\left(\frac t{\eta_{V_u}}\right)^\beta\right].$$

Taking logarithms, solving for $t$ and inserting $\eta_{V_u}$ gives

$$\ln t=\ln\eta-n\ln\frac{V_u}{V_r}+\frac{L}{\beta},\qquad L=\ln\!\left[-\frac{A_t}{A_u}\ln(1-p)\right]. \tag{9}$$

To first order the variance of $\ln t$ is $d^TJ^{-1}d$, with $d=(1,\,-L/\beta^2,\,-\ln(V_u/V_r))$. Both $L$ and $\ln(V_u/V_r)$ are negative in a usual projection, so an overestimate of either $\beta$ or $n$ lengthens the projected life.

## Worked example

Failures are simulated with $\beta=1.3$, $n=44$ and $\eta=100$ s at $V_r=3.0$ V. The voltage rises from 2.50 to 3.30 V in steps of 0.05 V. Sixty devices have a dwell of 1 s and sixty a dwell of 100 s. Each simulated device is carried from step to step by the survival recursion, without use of the summed age. The fast group gives 46 failures and 14 survivors; all 60 slow devices fail.

One fast device fails 0.5161 s into the 3.30 V step. At the fitted exponent 44.92, its 16 completed steps contribute 71.9 s of equivalent age. The last step contributes $0.5161\times1.1^{44.92}=37.3$ s, so the total is 109.2 s at 3.0 V. About 16.5 s of clock time has become 109 s of age, mostly through the highest voltages.

The fit gives $\beta=1.29\pm0.10$, $n=44.9\pm1.5$ and $\eta=105.5$ s, where the errors are one standard error. A direct three-parameter search on the likelihood built from the recursion finds the same slope and exponent. The scan of $n$ from 5 to 150 shows one maximum.

The use condition is 1.5 V, 0.1 cm² and 100 ppm failed, with $A_t=10^{-6}$ cm². Then $L=\ln(10^{-5}\times10^{-4})=-20.72$, and (9) reads

$$\ln(t/\mathrm s)=4.66+44.92\times0.693-\frac{20.72}{1.291}=4.66+31.14-16.05=19.75 .$$

This is $3.8\times10^8$ s, or 12 years; the true parameters give 6.7 years. The standard error of $\ln t$ is 1.47, and the 95 % interval runs from 0.7 to 210 years. The slope alone contributes $(20.72/1.291^2)\times0.103=1.28$ to the error and the exponent $0.693\times1.54=1.07$. Their correlation of $-0.26$ reduces the combined error somewhat. A fit that looks precise at stress is thus imprecise at use.

Repeating the experiment 400 times gives:

| quantity | true | mean | scatter | predicted error | coverage |
|---|---:|---:|---:|---:|---:|
| $\beta$ | 1.300 | 1.318 | 0.116 | 0.106 | 93.5 % |
| $n$ | 44.00 | 43.93 | 1.61 | 1.49 | 93.0 % |
| $\ln(t/\mathrm s)$ | 19.16 | 19.21 | 1.59 | 1.46 | 93.2 % |

The nominal coverage is 95 %, with a sampling error of 1.1 percentage points. The scatter exceeds the prediction by 7 to 10 %, but with 400 repetitions it has a sampling error of about 3.5 % itself. The intervals may be slightly too narrow at this sample size; these repetitions do not establish it.

A single sample of 20 000 devices gives $\beta=1.318\pm0.008$ and $n=44.25\pm0.12$. Both lie about 2.2 standard errors above the truth, an unusually large joint deviation: because the two estimates are negatively correlated, its probability is only about 0.002. The repeated experiments show no matching offset in $n$: their mean has a standard error of 0.08. Their mean slope of 1.318 has a standard error of 0.006 and so lies three standard errors above the truth, which points to an upward bias in samples of 120 devices. The bias of a maximum-likelihood estimate falls roughly as the inverse of the sample size, so at 20 000 devices it would be of order 0.0001 and cannot explain the deviation of the large sample.

## Failure modes

**Discarded survivors.** Survivors are the devices whose breakdown voltage would have exceeded the end of the staircase. Here they belong almost entirely to the fast group. Dropping them lowers that group's apparent breakdown voltage and narrows its separation from the slow group. Equation (8) shows the consequence: a smaller voltage ratio at the same rate ratio means a larger $n$.

In the large sample the exponent rises from 44.3 to 48.9, and the projected life becomes 29 times the true one. A factor of about 1.5 of this comes from the sample's own deviations in $\beta$ and $n$. The slope, 1.302, gives no warning. The product $\beta(n+1)$ does rise, from 59.6 to 65.0, as expected when the upper tail of the fast group is cut off, but the larger $n$ absorbs the change.

**Times known only to the step.** If only the failing step is recorded, (2) must be replaced by the probability of failing in that step, $S(x_{\rm start})-S(x_{\rm end})$. This is already a probability of the observed event and needs no factor $v^n$. Equations (4) to (6) then no longer apply, and all three parameters must be searched.

**The wrong voltage law.** An exponential law replaces $v^n$ by $e^{\gamma(V-V_r)}$; the same algorithm applies, with $V-V_r$ in place of $\ln v$. Fitted to the same 120 devices it gives $\gamma=14.6$ V$^{-1}$ and $\beta=1.32$. Its log-likelihood is lower by 0.33, a likelihood ratio of 1.4 with equal numbers of parameters, so these data do not discriminate between the laws.

At 1.5 V they differ greatly. The voltage term in $\ln t$ is $14.6\times1.5=21.9$ instead of 31.1, and the projected life is $5.2\times10^4$ s, about 15 hours. The power-law result is 7000 times longer. The statistical interval above is conditional on the power law and contains none of this difference.

## Relation to a real gate oxide

The parameters are rough values typical of a 2 nm SiO$_2$ gate oxide on silicon at 125 °C. Among the departures sized here, the voltage law moves the projected life most. The others are smaller:

- If the whole 3.30 V falls across the oxide, the field is 16.5 MV/cm, and a simple tunnelling estimate gives a current density of order 100 A/cm². Through an assumed 50 Ω this drops 7 mV, which lengthens life at that step by 10 %. The drop is only about 1 mV near 2.95 V, where the slow group fails, so a fit that ignores it lowers $n$ by roughly 0.5 and shortens the projected life by roughly a quarter. Self-heating is about 0.2 K.
- A device-to-device thickness spread equivalent to 0.5 % in voltage lowers the fitted constant-voltage slope from 1.30 to 1.24. With $n$ and $\eta$ held fixed, (9) then shortens the projected life by a factor of about 2. This is mostly an error of extrapolation with the lowered slope. For a normal spread $\sigma=0.005$ in $\ln V$, a small failure probability rises only by $e^{(\beta n\sigma)^2/2}=1.04$, which shortens the true life by about 3 %.
- Use at 5 K above the stress temperature shortens life by a factor of 1.3 for an assumed activation energy of 0.7 eV.

Two departures are not sized here. The projection reaches a failure probability of $10^{-9}$ per test area, about seven decades below what 120 devices can show, and assumes one Weibull population throughout; in real oxides of large area a separate tail of process defects can govern the 100 ppm level. Also, the first breakdown of so thin an oxide need not be the failure of the circuit.

Cumulative exposure is itself an assumption about the oxide. The simulated failures obey it by construction, so their agreement with the fit validates the estimator and not the physics. On real devices, constant-voltage groups within the same stress range provide a check: their failure times, converted with the fitted $n$, should follow the same Weibull distribution as the staircase ages. The check needs large groups. If devices obeying the other assumptions lost all memory at each voltage change, the fit to these staircases would give nearly the same $\beta$ and $n$, and an $\eta$ only about 36 % too large. The numerical output follows.

## Computed results

```
True slope, exponent: 1.30, 44.0
True 63.2 % life at 3.0 V: 100.0 s
Staircase: 2.50 to 3.30 V, step 0.05 V
Dwells: 1 and 100 s; devices per group: 60
Dwell 1 s: failures 46, survivors 14, median failing step 3.250 V
Dwell 100 s: failures 60, survivors 0, median failing step 2.950 V
Example device: dwell 1 s, fails at 3.30 V
  completed steps 16, time in last step 0.5161 s
  age from completed steps 71.888 s, last step 37.345 s
  equivalent age at 3.0 V: 109.233 s
Fitted slope: 1.291 +/- 0.103
Fitted exponent: 44.92 +/- 1.54
Fitted 63.2 % life at 3.0 V: 105.5 s, log error 0.082
Correlation of slope and exponent: -0.263
Maximum log-likelihood (times in s): -464.752
Direct search slope, exponent: 1.291, 44.92
Local maxima in exponent scan 5 to 150: 1
Exponent without time factor, reference 2.5 V: 5 (scan 5-150)
Exponent without time factor, reference 3.5 V: 150 (scan 5-150)
Large sample, 20000 devices: slope 1.3178 +/- 0.0082
Large sample exponent: 44.252 +/- 0.115
Survivors discarded: slope 1.302, exponent 48.94
Survivors discarded: use life too long by factor 29.00
Fast-group survival: predicted 0.2316, simulated 0.2251
Exponent error, 120 devices, two dwells: 1.49
Exponent error, 120 devices, one 10 s dwell: 21.70
Ramp rates: 0.0500, 0.0005 V/s
Ramp 63.2 % voltages: 3.3021, 2.9809 V
Exponent from two ramp rates: 44.0000
Twin parameters: slope 0.65, exponent 89, life 3750.000 s
Largest twin probability gap: rate 1 2.8e-14, rate 2 0.811
Repeated experiments: 400
  slope: true 1.300, mean 1.318, scatter 0.116, predicted 0.106, 95% coverage 93.5 %
  exponent: true 44.000, mean 43.928, scatter 1.605, predicted 1.493, 95% coverage 93.0 %
  ln(use life/s): true 19.163, mean 19.210, scatter 1.591, predicted 1.462, 95% coverage 93.2 %
Use: 1.5 V, 0.1 cm2, failed fraction 100 ppm
Test area: 1.0e-06 cm2; log hazard target per test area: -20.723
True-parameter use life: 6.66 years
Fitted use life: 3.763e+08 s = 11.93 years
Log error of use life: 1.465
95% interval: 0.676 to 210.6 years
Exponential law: coefficient 14.60 1/V, slope 1.317
Log-likelihood, power minus exponential law: 0.328
Exponential-law use life: 5.248e+04 s
Use-life ratio, power/exponential: 7.17e+03
Rough oxide: 2.0 nm, barrier 3.1 eV, mass 0.42 m_e
Top-step field: 16.5 MV/cm; tunnel current 140.8 A/cm2
Drop in 50 ohm: 7.04 mV; life factor 1.098
Self-heating, k = 100 W/(m K): 0.206 K
Voltage-equivalent thickness spread 0.5 %: slope 1.242
5 K above 125 C, activation 0.7 eV: life shorter by 1.288
```
